**Carrier heating by acoustic-phonon-limited drift in two dimensions**

The program tests \(T_e/T_L=1+v_d^2/(2v_s^2)\), where \(T_e\) and \(T_L\) are the carrier and lattice temperatures, \(v_d\) is the drift speed and \(v_s\) the sound speed. It asserts that golden-rule integrals, with energy conservation solved numerically for each final angle, agree with the moving-mirror form of the collision to a relative \(10^{-6}\), and with the leading-order moments to within \(3\delta\), where \(\delta=mv_s^2/kT_L\). It also asserts that the full collision operator, acting on a trial exponential, reproduces the energy-diffusion form. Monte Carlo runs with inelastic collisions must match the predicted mean energy within 3% and the drift within 4%; one of them includes elastic scattering and a second acoustic branch. The high-energy fractions of the run with the smallest \(\delta\) must match a Maxwellian within 10%. For rough monolayer dichalcogenide parameters at 20 K and \(v_d=v_s\), the output gives \(T_e=30\) K at about 12.5 V/cm if unscreened deformation-potential scattering acts alone. The printed estimates show that impurities, degeneracy and, at 300 K, zone-edge and optical phonons can invalidate the simple law. At stronger drift, or with impurities at the same drift, these phonons also matter at 20 K.

## Program and output

```python
"""
Result under test: nondegenerate parabolic 2D carriers, heated by a field and
scattered by quasielastic equipartition acoustic phonons, have a Maxwellian
isotropic distribution with Te/TL = 1 + (vd/vs)^2 / 2.
TL, Te: lattice and carrier temperature; vd, vs: drift and sound speed;
tau: acoustic scattering time; delta = m vs^2/(k TL), the small parameter.
Scaled units: energy k TL, momentum sqrt(m k TL), time tau. In them the
sound speed is s = sqrt(delta), and kinetic energy is p^2/2.
All material inputs are rough typical values for a monolayer dichalcogenide.
"""
import numpy as np
from scipy.constants import hbar, k as kB, e as qe, m_e, epsilon_0

mass = 0.3 * m_e
sound = 4.3e3                 # m/s
density = 4.7e-6              # kg/m^2
deformation = 3.0 * qe        # J
T_lattice = 20.0              # K
drift_ratio = 1.0             # vd/vs


def acoustic_rate(temperature):
    return (mass * deformation**2 * kB * temperature
            / (hbar**3 * density * sound**2))


thermal = kB * T_lattice
delta = mass * sound**2 / thermal
s0 = np.sqrt(delta)
rate = acoustic_rate(T_lattice)
tau = 1 / rate


def bose_weight(y):
    """Relative rate of a process in which the carrier loses energy y."""
    return y / (-np.expm1(-y))


# Golden rule: solve energy conservation for each final direction, in SI units.
def golden_rule_moments(energy):
    k0 = np.sqrt(2 * mass * energy) / hbar
    nodes, weights = np.polynomial.legendre.leggauss(200)
    theta = np.pi * (nodes + 1) / 2
    weights = weights * np.pi          # both halves of the circle
    cosine = np.cos(theta)
    moments = np.zeros(4)
    for sign in (1, -1):               # +1 absorption, -1 emission
        low = np.full_like(theta, k0 if sign == 1 else 0.0)
        high = np.full_like(theta, 3 * k0 if sign == 1 else k0)

        def phonon_q(k1):
            return np.sqrt((k1 - k0)**2 + 4*k1*k0*np.sin(theta/2)**2)

        for _ in range(80):
            mid = (low + high) / 2
            excess = (hbar**2 * (mid - k0) * (mid + k0) / (2 * mass)
                      - sign * hbar * sound * phonon_q(mid))
            low = np.where(excess < 0, mid, low)
            high = np.where(excess < 0, high, mid)
        k1 = (low + high) / 2
        q = phonon_q(k1)
        slope = (hbar**2 * k1 / mass
                 - sign * hbar * sound * (k1 - k0 * cosine) / q)
        number = 1 / np.expm1(hbar * sound * q / thermal)
        if sign == -1:
            number = number + 1
        strength = deformation**2 * hbar * q / (2 * density * sound)
        w = (weights * k1 / slope / (2*np.pi)**2
             * 2*np.pi/hbar * strength * number)
        change = sign * hbar * sound * q / thermal
        moments += [w.sum(), (w * (1 - k1*cosine/k0)).sum(),
                    (w * change).sum(), (w * change**2).sum()]
    return moments / rate


phi = 2 * np.pi * (np.arange(800) + 0.37) / 800
e_test = 2.0
p_test = np.sqrt(2 * e_test)
gap = p_test * np.cos(phi) - s0
loss = 2 * s0 * gap
w_mirror = bose_weight(loss)
mirror = np.array([w_mirror.mean(),
                   (w_mirror * 2*gap*np.cos(phi)/p_test).mean(),
                   (-w_mirror * loss).mean(),
                   (w_mirror * loss**2).mean()])
golden = golden_rule_moments(e_test * thermal)
leading = np.array([1, 1, 2*delta*(1 - e_test), 4*delta*e_test])
assert np.allclose(golden, mirror, rtol=1e-6, atol=0)
# The derived moments omit relative corrections of order delta.
assert np.all(abs(golden / leading - 1) < 3 * delta)

# Full collision operator on exp(-E/T) against the energy-diffusion form.
s_small, trial_T = 0.01, 1.7
operator_error = 0.0
for energy in (0.5, 1.0, 2.0, 4.0):
    y = 2 * s_small * (np.sqrt(2*energy) * np.cos(phi) - s_small)
    gain = np.exp(-y) * np.exp(-(energy - y) / trial_T)
    full = (bose_weight(y) * (gain - np.exp(-energy/trial_T))).mean()
    scale = 2 * s_small**2 * (1 - 1/trial_T)
    diffusion = scale * (1 - energy/trial_T) * np.exp(-energy/trial_T)
    operator_error = max(operator_error, abs(full - diffusion) / scale)
assert operator_error < 0.01


# Monte Carlo with inelastic scattering and field; constant total event rate,
# so averages just before events are time averages. Start is at TL.
def simulate(speeds, drift, elastic, seed):
    """elastic: extra elastic isotropic rate in units of the acoustic rate."""
    rng = np.random.default_rng(seed)
    speeds = np.asarray(speeds)
    mean_square = np.mean(speeds**2)
    predicted = 1 + drift**2 * (1 + elastic) / (2 * mean_square)
    force = drift * (1 + elastic)
    bound = 1 + 2 * speeds.max() * np.sqrt(40 * predicted)
    total = bound + elastic
    relaxation = 1 / (2 * mean_square)
    burn = int(8 * relaxation * total)
    keep = int(20 * relaxation * total)
    n = 5000
    px, py = rng.standard_normal((2, n))
    sum_energy = sum_velocity = 0.0
    tails = np.zeros(3)
    largest = 0.0
    for step in range(burn + keep):
        px += force * rng.exponential(1 / total, n)
        if step >= burn:
            energy = (px*px + py*py) / 2
            sum_energy += energy.mean()
            sum_velocity += px.mean()
            for j in range(3):
                tails[j] += np.count_nonzero(energy > (j+1)*predicted) / n
        angle = 2 * np.pi * rng.random(n)
        cx, cy = np.cos(angle), np.sin(angle)
        if len(speeds) == 1:
            s = speeds[0]
        else:
            s = speeds[rng.integers(0, len(speeds), n)]
        along = px*cx + py*cy
        weight = bose_weight(2 * s * (along - s))
        largest = max(largest, weight.max())
        draw = total * rng.random(n)
        shift = np.where(draw < weight, 2 * (along - s), 0.0)
        if elastic > 0:
            shift = np.where(draw > bound, 2 * along, shift)
        px -= shift * cx
        py -= shift * cy
    assert largest < bound
    return predicted, sum_energy/keep, sum_velocity/keep/drift, tails/keep


runs = [
    ("vd/vs=1, example delta", simulate([s0], s0, 0.0, 11)),
    ("vd/vs=2, example delta", simulate([s0], 2*s0, 0.0, 12)),
    ("vd/vs=2, delta/4", simulate([s0/2], s0, 0.0, 13)),
]
slow_sound = 2.7e3            # m/s, rough second branch
s_slow = s0 * slow_sound / sound
runs.append(("two branches + elastic",
             simulate([s0, s_slow], 0.7*s0, 2.0, 14)))
for name, (predicted, measured, drift_check, tails) in runs:
    # Sampling noise is about half a percent; model corrections are O(delta).
    assert abs(measured / predicted - 1) < 0.03, name
    assert abs(drift_check - 1) < 0.04, name
maxwell_tail = np.exp(-np.arange(1, 4))
assert np.all(abs(runs[2][1][3] / maxwell_tail - 1) < 0.10)

# Worked example and neglected effects.
ratio = 1 + drift_ratio**2 / 2
T_carrier = ratio * T_lattice
mobility = qe * tau / mass
field = drift_ratio * sound / mobility
tau_energy = tau / (2 * delta)
power = qe * field * drift_ratio * sound
cooling = 2 * mass * sound**2 * rate * (ratio - 1)
assert abs(power / cooling - 1) < 1e-10
diffusion_length = np.sqrt(mobility * kB*T_carrier/qe * tau_energy)

modes = [("zone-edge", 0.025*qe, 1e10*qe), ("optical", 0.045*qe, 4e10*qe)]


def inelastic_loss(quantum, coupling, t_lat, t_car):
    """Net mean power to a dispersionless phonon, Maxwellian carriers."""
    omega = quantum / hbar
    base = mass * coupling**2 / (2 * hbar**2 * density * omega)
    number = 1 / np.expm1(quantum / (kB*t_lat))
    return quantum*base*((number+1)*np.exp(-quantum/(kB*t_car)) - number)


for _, quantum, coupling in modes:
    balance = inelastic_loss(quantum, coupling, 300.0, 300.0)
    heated = inelastic_loss(quantum, coupling, 300.0, 450.0)
    assert abs(balance) < 1e-10 * heated

states = 4 * mass * thermal / (2 * np.pi * hbar**2)   # spin x two valleys
impurity_mobility = 0.5       # m^2/Vs, rough
kappa = mobility / impurity_mobility
two_branch_square = (sound**2 + slow_sound**2) / 2
piezo_constant, surroundings = 3e-10, 4.0     # C/m and relative permittivity
piezo = piezo_constant / (2*epsilon_0*surroundings) / np.sqrt(2)
gap_eV, breakdown = 2.0, 1e8  # eV and V/m, rough

print(f"mass = {mass/m_e:.2f} m_e; sound speed = {sound/1e3:.2f} km/s")
print(f"areal mass density = {density:.2e} kg/m^2")
print(f"deformation potential = {deformation/qe:.2f} eV")
print(f"lattice temperature = {T_lattice:.1f} K; kTL = {thermal/qe*1e3:.3f} meV")
print(f"delta = m vs^2/kTL = {delta:.4f}")
print(f"acoustic scattering time = {tau*1e12:.3f} ps")
print(f"acoustic mobility = {mobility*1e4:.0f} cm2/Vs")
print(f"drift/sound ratio = {drift_ratio:.2f}; Te/TL = {ratio:.3f}")
print(f"carrier temperature Te = {T_carrier:.2f} K")
print(f"field = {field/100:.2f} V/cm = {field/1e8:.2e} MV/cm")
print(f"energy relaxation time = {tau_energy*1e12:.1f} ps")
print(f"heating power per carrier = {power/qe:.3e} eV/s")
print(f"energy diffusion length = {diffusion_length*1e6:.2f} um")
print("Golden rule at E=2kTL, divided by leading formula (no unit):")
for label, value in zip(("total rate", "momentum loss", "mean energy change",
                         "mean square energy change"), golden/leading):
    print(f"  {label}: {value:.4f}")
print(f"energy-diffusion operator: largest scaled error = {operator_error:.1e}")
print("Monte Carlo: mean energy/kTL (law), drift/(predicted drift):")
for name, (predicted, measured, drift_check, _) in runs:
    print(f"  {name}: {measured:.3f} ({predicted:.3f}), {drift_check:.3f}")
print("Fraction above 1,2,3 kTe, delta/4 run (Maxwellian):")
for value, target in zip(runs[2][1][3], maxwell_tail):
    print(f"  {value:.4f} ({target:.4f})")
print("Neglected effects, from rough inputs:")
hot_phonon = 2 * s0 * np.sqrt(2 * ratio)
print(f"phonon energy 2 vs p at E=kTe, over kTL = {hot_phonon:.3f}")
for n_cm in (1e10, 1e12):
    print(f"n/(g m kTL/2 pi hbar^2) at {n_cm:.0e} cm^-2 = {n_cm*1e4/states:.3f}")
for name, quantum, coupling in modes:
    print(f"{name}: {quantum/qe*1e3:.0f} meV, {coupling/qe/100:.0e} eV/cm")
    for t_lat in (T_lattice, 300.0):
        acoustic = 2*mass*sound**2*acoustic_rate(t_lat)*(ratio-1)
        other = inelastic_loss(quantum, coupling, t_lat, ratio*t_lat)
        print(f"  loss/acoustic loss (Maxwellian) at TL={t_lat:.0f} K = {other/acoustic:.2e}")
print(f"impurity mobility = {impurity_mobility*1e4:.0f} cm2/Vs; "
      f"kappa = {kappa:.2f}")
print(f"Te/TL with impurities, same drift, acoustic loss only = "
      f"{1+drift_ratio**2*(1+kappa)/2:.2f}")
print(f"vd/vs with impurities, same Te = {drift_ratio/np.sqrt(1+kappa):.3f}")
print(f"field with impurities, same Te = {field*np.sqrt(1+kappa)/100:.1f} V/cm")
print(f"second branch speed = {slow_sound/1e3:.2f} km/s; equal rates: Te/TL = "
      f"{1+(drift_ratio*sound)**2/(2*two_branch_square):.3f}")
print(f"piezo constant = {piezo_constant:.1e} C/m; permittivity = "
      f"{surroundings:.1f}; effective coupling = {piezo:.2f} eV")
print(f"band gap = {gap_eV:.1f} eV; kTe/gap = {kB*T_carrier/qe/gap_eV:.1e}")
print(f"breakdown field = {breakdown/1e8:.1f} MV/cm; "
      f"field/breakdown = {field/breakdown:.1e}")
print("no test failed")
```

Output:

```
mass = 0.30 m_e; sound speed = 4.30 km/s
areal mass density = 4.70e-06 kg/m^2
deformation potential = 3.00 eV
lattice temperature = 20.0 K; kTL = 1.723 meV
delta = m vs^2/kTL = 0.0183
acoustic scattering time = 5.846 ps
acoustic mobility = 34275 cm2/Vs
drift/sound ratio = 1.00; Te/TL = 1.500
carrier temperature Te = 30.00 K
field = 12.55 V/cm = 1.25e-05 MV/cm
energy relaxation time = 159.7 ps
heating power per carrier = 5.395e+06 eV/s
energy diffusion length = 1.19 um
Golden rule at E=2kTL, divided by leading formula (no unit):
  total rate: 0.9940
  momentum loss: 0.9820
  mean energy change: 0.9818
  mean square energy change: 0.9730
energy-diffusion operator: largest scaled error = 3.9e-05
Monte Carlo: mean energy/kTL (law), drift/(predicted drift):
  vd/vs=1, example delta: 1.505 (1.500), 1.004
  vd/vs=2, example delta: 2.997 (3.000), 0.983
  vd/vs=2, delta/4: 2.994 (3.000), 0.994
  two branches + elastic: 2.071 (2.054), 1.005
Fraction above 1,2,3 kTe, delta/4 run (Maxwellian):
  0.3665 (0.3679)
  0.1354 (0.1353)
  0.0501 (0.0498)
Neglected effects, from rough inputs:
phonon energy 2 vs p at E=kTe, over kTL = 0.469
n/(g m kTL/2 pi hbar^2) at 1e+10 cm^-2 = 0.023
n/(g m kTL/2 pi hbar^2) at 1e+12 cm^-2 = 2.315
zone-edge: 25 meV, 1e+08 eV/cm
  loss/acoustic loss (Maxwellian) at TL=20 K = 5.13e-02
  loss/acoustic loss (Maxwellian) at TL=300 K = 1.27e+01
optical: 45 meV, 4e+08 eV/cm
  loss/acoustic loss (Maxwellian) at TL=20 K = 3.61e-04
  loss/acoustic loss (Maxwellian) at TL=300 K = 1.46e+02
impurity mobility = 5000 cm2/Vs; kappa = 6.85
Te/TL with impurities, same drift, acoustic loss only = 4.93
vd/vs with impurities, same Te = 0.357
field with impurities, same Te = 35.2 V/cm
second branch speed = 2.70 km/s; equal rates: Te/TL = 1.717
piezo constant = 3.0e-10 C/m; permittivity = 4.0; effective coupling = 2.99 eV
band gap = 2.0 eV; kTe/gap = 1.3e-03
breakdown field = 1.0 MV/cm; field/breakdown = 1.3e-05
no test failed
```
